# Landau–Zener passage of a hole between two cation diabats: test program

```python
"""
Landau-Zener passage of a hole between two cation diabats.
Result under test: P = exp(-2 pi V^2 / (hbar v F)), the probability that the
hole stays on its initial DIABAT after one passage of the crossing.
V: diabatic coupling (eV); F: difference of diabatic slopes (eV/angstrom);
v: nuclear speed (angstrom/fs); a = v F: sweep rate of the gap (eV/fs);
delta = V^2/(hbar a): dimensionless coupling strength.
Independent roads: time-dependent two-state equation, contour integral,
and stationary quantum scattering of the nucleus on two coupled diabats.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gamma

HBAR = const.hbar / const.e * 1e15                      # eV fs
MASS_UNIT = const.atomic_mass * 1e10 / const.e          # eV fs^2/angstrom^2
KB = const.k / const.e                                  # eV/K

coupling = 0.05
slope_difference = 5.0
speed = 0.02
reduced_mass_u = 6.0      # carbon-carbon stretch
mode_quantum = 0.2        # eV, rough typical value
temperature = 300.0       # K
common_slope = 1.0        # eV/angstrom, trial slope shared by both diabats


def landau_zener(V, F, v):
    return np.exp(-2 * np.pi * V**2 / (HBAR * v * F))


def propagate(gap, V, t_start, t_end, state):
    """Solve the two-state Schroedinger equation for a given gap(t)."""
    def rhs(t, c):
        g = 0.5 * gap(t)
        return np.array([g * c[0] + V * c[1],
                         V * c[0] - g * c[1]]) / (1j * HBAR)
    sol = solve_ivp(rhs, (t_start, t_end), np.array(state, dtype=complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


def dressed_diabat_one(gap_value, V):
    """Eigenstate that becomes diabat 1 when the gap is very large."""
    h = np.array([[gap_value / 2, V], [V, -gap_value / 2]])
    vectors = np.linalg.eigh(h)[1]
    return vectors[:, np.argmax(np.abs(vectors[0]))]


sweep = speed * slope_difference
delta = coupling**2 / (HBAR * sweep)
P = landau_zener(coupling, slope_difference, speed)

# Test 1: direct time integration of the linear sweep, three couplings.
# Dressed end states remove the slow 1/t approach to the limit.
T = 100.0
sweep_results = []
for V in (0.02, coupling, 0.15):
    start = dressed_diabat_one(-sweep * T, V)
    final = propagate(lambda t: sweep * t, V, -T, T, start)
    stay = abs(np.vdot(dressed_diabat_one(sweep * T, V), final))**2
    formula = landau_zener(V, slope_difference, speed)
    assert abs(stay - formula) < 2e-4, (V, stay, formula)
    sweep_results.append((V, stay, formula))


# Test 2: contour integral solves A'' - i tau A' + delta A = 0.
def contour(tau, extra_power):
    """Loop integral of s^(-1+i delta+extra_power) exp(i s^2/2 + s tau)."""
    r0 = 1 / max(1.0, abs(tau))
    nodes, weights = np.polynomial.legendre.leggauss(400)

    def integrand(log_r, angle):
        s = np.exp(log_r + 1j * angle)
        return (np.exp(1j * delta * (log_r + 1j * angle))
                * s**extra_power * np.exp(0.5j * s**2 + s * tau))
    low, high = np.log(r0), np.log(14.0)
    u = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    ray = 0.5 * (high - low) * np.sum(weights * integrand(u, np.pi / 4))
    theta = np.pi * nodes + 5 * np.pi / 4
    circle = 1j * np.pi * np.sum(weights * integrand(low, theta))
    return (np.exp(-2 * np.pi * delta) - 1) * ray + circle


ode = solve_ivp(lambda t, y: np.array([y[1], 1j * t * y[1] - delta * y[0]]),
                (-3, 3), np.array([contour(-3, 0), contour(-3, 1)]),
                method="DOP853", rtol=1e-11, atol=1e-12)
contour_error = abs(ode.y[0, -1] - contour(3, 0)) / abs(contour(3, 0))
assert contour_error < 1e-6, contour_error
plateau = abs(contour(-40, 0))
plateau_formula = (1 - np.exp(-2 * np.pi * delta)) * abs(gamma(1j * delta))
assert abs(plateau / plateau_formula - 1) < 2e-3
assert abs(contour(-40, 1)) / np.sqrt(delta) / plateau < 0.02

# Test 3: quantum nucleus; diabat 1 flat, diabat 2 rising through it.
# The rising diabat levels off far away, where the coupling is switched off.
mass = reduced_mass_u * MASS_UNIT
kinetic = 0.5 * mass * speed**2
dx = 0.002
x = np.arange(-1500, 1501) * dx
level_length = 0.8
W = np.zeros((len(x), 2))
W[:, 1] = slope_difference * level_length * np.tanh(x / level_length)
V_x = coupling * np.exp(-(x / 1.5)**8)
hop = HBAR**2 / (2 * mass * dx**2)


def outgoing_factor(potential):
    z = 1 - (kinetic - potential) / (2 * hop)
    if z > 1:
        return z - np.sqrt(z * z - 1) + 0j
    return z + 1j * np.sqrt(1 - z * z)


bands = np.zeros((5, 2 * len(x)), dtype=complex)
bands[2] = (2 * hop + W - kinetic).ravel()
bands[1, 1::2] = V_x
bands[3, 0::2] = V_x
bands[0, 2:] = -hop
bands[4, :-2] = -hop
left = [outgoing_factor(W[0, j]) for j in (0, 1)]
right = [outgoing_factor(W[-1, j]) for j in (0, 1)]
for j in (0, 1):
    bands[2, j] -= hop * left[j]
    bands[2, -2 + j] -= hop * right[j]
source = np.zeros(2 * len(x), dtype=complex)
source[0] = hop * (1 / left[0] - left[0])
psi = solve_banded((2, 2), bands, source).reshape(-1, 2)
transmitted = abs(psi[-1, 0])**2
reflected = abs(psi[0, 0] - 1)**2
returned_on_two = abs(psi[0, 1])**2 * left[1].imag / left[0].imag
flux_sum = transmitted + reflected + returned_on_two
assert abs(flux_sum - 1) < 1e-6, flux_sum
assert abs(transmitted - P) < 0.01, (transmitted, P)
assert abs(reflected - (1 - P)**2) < 0.01, reflected
assert abs(returned_on_two - P * (1 - P)) < 0.01, returned_on_two


# Finite swing: x = x0 sin(omega t), same peak speed at the crossing.
def swing_probability(quantum):
    omega = quantum / HBAR
    x0 = speed / omega
    quarter = np.pi / (2 * omega)
    final = propagate(lambda t: slope_difference * x0 * np.sin(omega * t),
                      coupling, -quarter, quarter, [1, 0])
    return abs(final[0])**2, x0


swing_P, swing_x0 = swing_probability(mode_quantum)
slow_quantum = 0.01
slow_P, slow_x0 = swing_probability(slow_quantum)
assert abs(slow_P - P) < 0.02, (slow_P, P)   # long swing recovers the limit

# Further scales, and the formula evaluated at two other crossing speeds.
sweep_time = np.sqrt(HBAR / sweep)
sweep_length = speed * sweep_time
work = common_slope * sweep_length
slow_speed = speed * np.sqrt(1 - work / kinetic)
fast_speed = speed * np.sqrt(1 + work / kinetic)
zero_point_speed = np.sqrt(mode_quantum / mass)
thermal = 1 / np.expm1(mode_quantum / (KB * temperature))

print(f"coupling V = {coupling:.3f} eV")
print(f"slope difference F = {slope_difference:.2f} eV/angstrom")
print(f"speed v = {speed:.3f} angstrom/fs")
print(f"hbar = {HBAR:.6f} eV fs")
print(f"sweep rate a = v F = {sweep:.4f} eV/fs")
print(f"hbar v F = {HBAR * sweep:.6f} eV^2")
print(f"delta = {delta:.6f} (no unit)")
print(f"exponent 2 pi delta = {2 * np.pi * delta:.5f} (no unit)")
print(f"diabatic passage probability P = {P:.5f}")
print(f"transfer to other diabat 1-P = {1 - P:.5f}")
print(f"minimum adiabatic gap 2V = {2 * coupling:.3f} eV")
for V, stay, formula in sweep_results:
    print(f"V = {V:.3f} eV: integrated P = {stay:.5f}, formula {formula:.5f}")
print(f"contour against integration, relative error = {contour_error:.1e}")
print(f"early plateau: contour {plateau:.5f}, formula {plateau_formula:.5f}")
print(f"reduced mass = {reduced_mass_u:.1f} u")
print(f"kinetic energy at crossing = {kinetic:.4f} eV")
print(f"de Broglie wavelength = "
      f"{2 * np.pi * HBAR / (mass * speed):.3f} angstrom")
print(f"quantum nucleus: transmitted on diabat 1 = {transmitted:.4f}")
print(f"quantum nucleus: reflected on diabat 1 = {reflected:.4f}")
print(f"  successive-passage value (1-P)^2 = {(1 - P)**2:.4f}")
print(f"quantum nucleus: returned on diabat 2 = {returned_on_two:.4f}")
print(f"  successive-passage value P(1-P) = {P * (1 - P):.4f}")
print(f"mode quantum = {mode_quantum:.3f} eV")
print(f"zero-point peak speed = {zero_point_speed:.4f} angstrom/fs")
print(f"swing amplitude = {swing_x0:.4f} angstrom")
print(f"diabatic gap at turning point = "
      f"{slope_difference * swing_x0:.3f} eV")
print(f"P between turning points = {swing_P:.4f}")
print(f"slow control: quantum = {slow_quantum:.3f} eV, "
      f"amplitude = {slow_x0:.3f} angstrom")
print(f"slow control: P between turning points = {slow_P:.4f}")
print(f"sweep time sqrt(hbar/a) = {sweep_time:.3f} fs")
print(f"sweep length = {sweep_length:.4f} angstrom")
print(f"common slope tried = {common_slope:.2f} eV/angstrom")
print(f"work over sweep length = {work:.4f} eV")
print(f"slowed: v = {slow_speed:.4f} angstrom/fs, "
      f"P = {landau_zener(coupling, slope_difference, slow_speed):.4f}")
print(f"speeded: v = {fast_speed:.4f} angstrom/fs, "
      f"P = {landau_zener(coupling, slope_difference, fast_speed):.4f}")
print(f"temperature = {temperature:.0f} K")
print(f"mean thermal quanta in mode = {thermal:.2e}")
print(f"on other diabat after two passages, no interference = "
      f"{2 * P * (1 - P):.4f}")
print("no test failed")
```

It prints:

```
coupling V = 0.050 eV
slope difference F = 5.00 eV/angstrom
speed v = 0.020 angstrom/fs
hbar = 0.658212 eV fs
sweep rate a = v F = 0.1000 eV/fs
hbar v F = 0.065821 eV^2
delta = 0.037982 (no unit)
exponent 2 pi delta = 0.23865 (no unit)
diabatic passage probability P = 0.78769
transfer to other diabat 1-P = 0.21231
minimum adiabatic gap 2V = 0.100 eV
V = 0.020 eV: integrated P = 0.96254, formula 0.96254
V = 0.050 eV: integrated P = 0.78770, formula 0.78769
V = 0.150 eV: integrated P = 0.11674, formula 0.11674
contour against integration, relative error = 3.2e-13
early plateau: contour 5.58301, formula 5.58308
reduced mass = 6.0 u
kinetic energy at crossing = 0.1244 eV
de Broglie wavelength = 0.333 angstrom
quantum nucleus: transmitted on diabat 1 = 0.7877
quantum nucleus: reflected on diabat 1 = 0.0451
  successive-passage value (1-P)^2 = 0.0451
quantum nucleus: returned on diabat 2 = 0.1672
  successive-passage value P(1-P) = 0.1672
mode quantum = 0.200 eV
zero-point peak speed = 0.0179 angstrom/fs
swing amplitude = 0.0658 angstrom
diabatic gap at turning point = 0.329 eV
P between turning points = 0.6010
slow control: quantum = 0.010 eV, amplitude = 1.316 angstrom
slow control: P between turning points = 0.7989
sweep time sqrt(hbar/a) = 2.566 fs
sweep length = 0.0513 angstrom
common slope tried = 1.00 eV/angstrom
work over sweep length = 0.0513 eV
slowed: v = 0.0153 angstrom/fs, P = 0.7324
speeded: v = 0.0238 angstrom/fs, P = 0.8181
temperature = 300 K
mean thermal quanta in mode = 4.37e-04
on other diabat after two passages, no interference = 0.3345
no test failed
```
